\section*{The anisotropic donor equation in 4H-SiC and its dielectric scaling, part 1}

(Sections cited here and not found follow in the second part.)

\section{The donor equation and the potential of the donor charge}

\subsection{Theorem}

Let an electron be bound to a singly charged donor in one conduction valley of 4H-SiC. Take $x$ along M--$\Gamma$, $y$ along M--K and $z$ along M--L, which is the direction of the hexagonal $c$ axis. Let $m_1,m_2,m_3$ be the effective masses along these axes, and let $\varepsilon_\perp$ and $\varepsilon_\parallel$ be the static dielectric constants perpendicular and parallel to $c$. Under assumptions (A1)--(A4) below, the envelope $F$ obeys
\begin{equation}
\left[-\frac12\left(\frac{\partial_x^2}{m_1}+\frac{\partial_y^2}{m_2}+\frac{\partial_z^2}{m_3}\right)-\frac{1}{\sqrt{\varepsilon_\perp\varepsilon_\parallel(x^2+y^2)+\varepsilon_\perp^2z^2}}\right]F=EF .
\label{eq:donor}
\end{equation}
Define
\begin{equation}
z'=\lambda z,\qquad \lambda=\sqrt{\frac{\varepsilon_\perp}{\varepsilon_\parallel}},\qquad
\bar\varepsilon=\sqrt{\varepsilon_\perp\varepsilon_\parallel},\qquad
M_3=\frac{m_3}{\lambda^2}=m_3\frac{\varepsilon_\parallel}{\varepsilon_\perp}.
\label{eq:defs}
\end{equation}
Then \eqref{eq:donor} is equivalent, with the same energies, to
\begin{equation}
\left[-\frac12\left(\frac{\partial_x^2}{m_1}+\frac{\partial_y^2}{m_2}+\frac{\partial_{z'}^2}{M_3}\right)-\frac{1}{\bar\varepsilon\,r'}\right]G=EG,
\qquad r'=\sqrt{x^2+y^2+z'^2}.
\label{eq:scaled}
\end{equation}

Atomic units are used in the algebra, with $\hbar=m_e=e=1$ and Gaussian electrostatics, so that a unit charge in vacuum has potential $1/r$. Masses are in units of the free-electron mass. The energy $E$ is measured from the valley edge; a bound state has $E<0$ and binding energy $-E$.

The assumptions are as follows.

(A1) The conduction minima lie at the M points. The band is nondegenerate there apart from spin, spin--orbit coupling is neglected, and the band energy is quadratic over the wavevectors that matter in the envelope.

(A2) The donor potential varies slowly on the scale of the crystal cell. Its short-range part, called the central-cell potential, and its coupling between different valleys are omitted.

(A3) The crystal is infinite and screens the donor linearly, through its static, long-wavelength dielectric tensor.

(A4) The donor core has net charge $+1$ and binds one electron.

\paragraph{Remark on what is removed.} Equation \eqref{eq:scaled} has a spherical Coulomb argument, but the dielectric anisotropy has not left the problem. It has moved into the mass $M_3$. The denominator in \eqref{eq:donor} describes an electrostatic field that differs between the plane and the $c$ axis. In the scaled coordinates this difference appears as a changed resistance to motion along $c$. Replacing the two dielectric constants by $\bar\varepsilon$ while keeping $m_3$ would define a different physical problem.

The proof has three lemmas, on the tensors, the potential and the envelope equation, followed by the change of coordinates.

\subsection{Lemma 1: forms of the two tensors}

In the stated axes, the dielectric tensor is $\mathrm{diag}(\varepsilon_\perp,\varepsilon_\perp,\varepsilon_\parallel)$. The inverse mass tensor at M is $\mathrm{diag}(1/m_1,1/m_2,1/m_3)$, and symmetry does not relate its three entries.

\paragraph{Proof for the dielectric tensor.} The static tensor $\varepsilon$ is real and symmetric, and it is unchanged by the rotational part of every crystal operation. The crystal has a sixfold screw axis along $c$, so $\varepsilon$ is invariant under rotation by $60^\circ$ about $z$. Three such steps give rotation by $180^\circ$, which reverses $x$ and $y$ but not $z$. It changes the signs of $\varepsilon_{xz}$ and $\varepsilon_{yz}$, so both vanish.

For the remaining in-plane block, define $s=(\varepsilon_{xx}-\varepsilon_{yy})/2$ and $t=\varepsilon_{xy}$. A rotation by angle $\alpha$ multiplies $s+it$ by $e^{2i\alpha}$, because these are the two components of a traceless symmetric tensor. Invariance at $\alpha=60^\circ$ requires
\begin{equation}
(e^{2\pi i/3}-1)(s+it)=0 .
\end{equation}
The first factor is not zero. Hence $s=t=0$, which gives $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon_\perp$ and $\varepsilon_{xy}=0$. No operation of the crystal relates $\varepsilon_{zz}$ to these entries.

\paragraph{Proof for the mass tensor.} Let $\mathbf k_0$ be the M point and $\mathbf q$ a small displacement from it. Time reversal gives $\mathcal E(\mathbf k)=\mathcal E(-\mathbf k)$ for the band energy. The vectors $\mathbf k_0$ and $-\mathbf k_0$ differ by a reciprocal-lattice vector and therefore label the same point. It follows that
\begin{equation}
\mathcal E(\mathbf k_0+\mathbf q)=\mathcal E(-\mathbf k_0-\mathbf q)=\mathcal E(\mathbf k_0-\mathbf q).
\end{equation}
The energy is even in $\mathbf q$, so its linear term vanishes. Since the band is nondegenerate, it has a smooth expansion that begins with
\begin{equation}
\mathcal E(\mathbf k_0+\mathbf q)=\mathcal E_0+\frac12\sum_{ij}W_{ij}q_iq_j .
\end{equation}

A space-group operation with rotational part $g$ turns a Bloch state at $\mathbf k$ into one at $g\mathbf k$ with the same energy. This also holds for operations that contain a fractional translation. The crystal has vertical mirror or glide operations whose rotational parts are $y\to-y$ and $x\to-x$. The first leaves $\mathbf k_0$ fixed, since $\mathbf k_0$ lies along $x$. The second sends it to $-\mathbf k_0$, which is the same M point. The energy near M is therefore unchanged by either sign reversal of $\mathbf q$. The reversal of $q_y$ removes $W_{xy}$ and $W_{yz}$, and the reversal of $q_x$ removes $W_{xz}$.

Thus $W$ is diagonal. Its entries are written $1/m_i$, and they are positive because the point is taken to be a parabolic minimum. The operations that preserve M do not interchange the axes, so they impose no equality among the masses. The forms of both tensors were also tested by averaging an arbitrary symmetric tensor over the corresponding operations.

\subsection{Lemma 2: a point charge in a uniaxial dielectric}

A unit positive charge at the origin produces the potential
\begin{equation}
\phi(\mathbf r)=\frac{1}{\sqrt{\varepsilon_\perp\varepsilon_\parallel\rho^2+\varepsilon_\perp^2z^2}},
\qquad \rho^2=x^2+y^2.
\label{eq:phi}
\end{equation}

\paragraph{Proof.} The displacement field satisfies $\nabla\cdot\mathbf D=4\pi\delta(\mathbf r)$. Its components are $D_i=-\varepsilon_i\partial_i\phi$, where $\varepsilon_1=\varepsilon_2=\varepsilon_\perp$ and $\varepsilon_3=\varepsilon_\parallel$. Therefore
\begin{equation}
\sum_i\varepsilon_i\partial_i^2\phi=-4\pi\delta(\mathbf r).
\label{eq:poisson}
\end{equation}
Set $x_i=\sqrt{\varepsilon_i}\,u_i$. The chain rule gives $\partial/\partial x_i=\varepsilon_i^{-1/2}\,\partial/\partial u_i$. Two such derivatives supply $1/\varepsilon_i$, which cancels the coefficient $\varepsilon_i$. The delta function also changes, because
\begin{equation}
\delta(x_i)=\delta(\sqrt{\varepsilon_i}\,u_i)=\frac{\delta(u_i)}{\sqrt{\varepsilon_i}} .
\end{equation}
With $\det\varepsilon=\varepsilon_\perp^2\varepsilon_\parallel$, equation \eqref{eq:poisson} becomes
\begin{equation}
\nabla_u^2\phi=-\frac{4\pi}{\sqrt{\det\varepsilon}}\,\delta(\mathbf u).
\end{equation}
Since $\nabla_u^2(1/u)=-4\pi\delta(\mathbf u)$, the solution that vanishes at infinity is
\begin{equation}
\phi=\frac{1}{\sqrt{\det\varepsilon}\;u},\qquad
u^2=\frac{\rho^2}{\varepsilon_\perp}+\frac{z^2}{\varepsilon_\parallel}.
\end{equation}
It is unique: the difference of two such solutions is harmonic everywhere and vanishes at infinity, so by the maximum principle it is zero. Finally,
\begin{equation}
\det\varepsilon\;u^2
=\varepsilon_\perp^2\varepsilon_\parallel\left(\frac{\rho^2}{\varepsilon_\perp}+\frac{z^2}{\varepsilon_\parallel}\right)
=\varepsilon_\perp\varepsilon_\parallel\rho^2+\varepsilon_\perp^2z^2,
\end{equation}
which is the square of the denominator in \eqref{eq:phi}.

\paragraph{Check of the prefactor.} Let $S$ denote that denominator. Differentiation gives
\begin{align}
D_x&=-\varepsilon_\perp\partial_x\phi=\frac{\varepsilon_\perp^2\varepsilon_\parallel\,x}{S^3},&
D_z&=-\varepsilon_\parallel\partial_z\phi=\frac{\varepsilon_\perp^2\varepsilon_\parallel\,z}{S^3},
\end{align}
and $D_y$ follows from $D_x$ by replacing $x$ with $y$. The displacement is radial, although its strength depends on direction. On the unit sphere put $c=\cos\theta$, $a=\varepsilon_\perp\varepsilon_\parallel$ and $b=\varepsilon_\perp^2$. Then $S^2=a+(b-a)c^2$, and the flux is
\begin{align}
\oint\mathbf D\cdot d\mathbf A
&=2\pi\varepsilon_\perp^2\varepsilon_\parallel\int_{-1}^{1}\frac{dc}{[a+(b-a)c^2]^{3/2}}\nonumber\\
&=2\pi\varepsilon_\perp^2\varepsilon_\parallel\left[\frac{c}{a\sqrt{a+(b-a)c^2}}\right]_{-1}^{1}
=2\pi\varepsilon_\perp^2\varepsilon_\parallel\,\frac{2}{a\sqrt b}=4\pi .
\end{align}
The last equality uses $a\sqrt b=\varepsilon_\perp^2\varepsilon_\parallel$. The vanishing divergence away from the charge and the flux were both tested.

\paragraph{Physical meaning.} On the $c$ axis the potential is $1/(\varepsilon_\perp|z|)$, and in the plane $z=0$ it is $1/(\bar\varepsilon\rho)$. The potential along $c$ thus contains the perpendicular constant alone. The potential at a point reflects the spreading of the field in all directions, so the dielectric constant for a given direction cannot simply be inserted into $1/(\varepsilon r)$. The equipotential surfaces are ellipsoids whose half-axis along $c$ is $\sqrt{\varepsilon_\parallel/\varepsilon_\perp}$ times the half-axis in the plane. If the two constants are equal, \eqref{eq:phi} reduces to $1/(\varepsilon r)$.

\subsection{Lemma 3: the envelope equation}

To leading order in the slow variation assumed in (A2), the donor state in one valley obeys \eqref{eq:donor}.

\paragraph{Proof.} The crystal without the donor has Hamiltonian $H_0$. In a normalization volume $\Omega$, its conduction Bloch states near M are
\begin{equation}
\psi_{\mathbf k}(\mathbf r)=\Omega^{-1/2}e^{i(\mathbf k_0+\mathbf k)\cdot\mathbf r}\,v_{\mathbf k}(\mathbf r),
\end{equation}
where $v_{\mathbf k}$ has the periodicity of the lattice and the cell average of $|v_{\mathbf k}|^2$ is one. The electron has charge $-1$ and the donor core has charge $+1$, so the potential energy is $U=-\phi$.

Expand the donor state as $\Psi=\sum_{\mathbf k}C(\mathbf k)\psi_{\mathbf k}$, with coefficients concentrated at small $\mathbf k$. Projection of $(H_0+U)\Psi=(\mathcal E_0+E)\Psi$ on $\psi_{\mathbf k}$ gives
\begin{equation}
\left[\mathcal E(\mathbf k_0+\mathbf k)-\mathcal E_0-E\right]C(\mathbf k)
+\sum_{\mathbf k'}\langle\psi_{\mathbf k}|U|\psi_{\mathbf k'}\rangle C(\mathbf k')=0 .
\label{eq:project}
\end{equation}
The product $v_{\mathbf k}^*v_{\mathbf k'}$ is periodic and can be written as $\sum_{\mathbf g}B_{\mathbf g}e^{i\mathbf g\cdot\mathbf r}$, with $\mathbf g$ a reciprocal-lattice vector. With the Fourier coefficient
\begin{equation}
\tilde U(\mathbf q)=\frac1\Omega\int U(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}\,d^3r ,
\end{equation}
the matrix element is
\begin{equation}
\langle\psi_{\mathbf k}|U|\psi_{\mathbf k'}\rangle=\sum_{\mathbf g}B_{\mathbf g}\,\tilde U(\mathbf k-\mathbf k'-\mathbf g).
\end{equation}

The Fourier transform of \eqref{eq:poisson} gives, for $\mathbf q\ne0$,
\begin{equation}
\tilde U(\mathbf q)=-\frac{4\pi}{\Omega\sum_i\varepsilon_iq_i^2}.
\end{equation}
It is large at small $\mathbf q$ and falls as the inverse square. For an envelope much wider than the cell, terms with $\mathbf g\ne0$ are therefore small, and they are dropped. The coefficient $B_0$ is the cell overlap of $v_{\mathbf k}$ and $v_{\mathbf k'}$. With phases chosen smoothly it tends to one at small wavevectors, and it is replaced by one. Couplings to other bands contain overlaps that vanish in the same limit, and they too are omitted. This step also requires those bands to lie far from the valley edge compared with the binding energy. What remains is
\begin{equation}
\left[\frac12\sum_i\frac{k_i^2}{m_i}-E\right]C(\mathbf k)+\sum_{\mathbf k'}\tilde U(\mathbf k-\mathbf k')C(\mathbf k')=0 .
\label{eq:kspace}
\end{equation}

Define the envelope $F(\mathbf r)=\Omega^{-1/2}\sum_{\mathbf k}C(\mathbf k)e^{i\mathbf k\cdot\mathbf r}$. Multiply \eqref{eq:kspace} by $\Omega^{-1/2}e^{i\mathbf k\cdot\mathbf r}$ and sum over $\mathbf k$. The sum is extended over all wavevectors, since $C$ is small outside the valley region. Each factor $k_i^2$ becomes $-\partial_i^2$. In the potential term put $\mathbf k=\mathbf k'+\mathbf q$:
\begin{equation}
\Omega^{-1/2}\sum_{\mathbf k'}C(\mathbf k')e^{i\mathbf k'\cdot\mathbf r}
\sum_{\mathbf q}\tilde U(\mathbf q)e^{i\mathbf q\cdot\mathbf r}=F(\mathbf r)U(\mathbf r).
\end{equation}
Thus $-\frac12\sum_i m_i^{-1}\partial_i^2F+UF=EF$. Insertion of $U=-\phi$ from Lemma 2 gives \eqref{eq:donor}.

\section{Scaling, its consequences and a worked example}

\subsection{Symbols and results carried forward}

The axes $x,y,z$ follow M--$\Gamma$, M--K and M--L, with masses $m_1,m_2,m_3$. The dielectric constants are $\varepsilon_\perp$ in the $xy$ plane and $\varepsilon_\parallel$ along $z$. The envelope $F$ obeys \eqref{eq:donor}, whose potential energy is $-1/S$ with $S^2=\varepsilon_\perp\varepsilon_\parallel(x^2+y^2)+\varepsilon_\perp^2z^2$. The scaled quantities are $\lambda=\sqrt{\varepsilon_\perp/\varepsilon_\parallel}$, $z'=\lambda z$, $\bar\varepsilon=\sqrt{\varepsilon_\perp\varepsilon_\parallel}$ and $M_3=m_3/\lambda^2$. For brevity, $M_1=m_1$ and $M_2=m_2$. Energies are measured from the valley edge.

This part has derived the donor equation \eqref{eq:donor}, with the potential \eqref{eq:phi}, under assumptions (A1)--(A4). It remains to prove that \eqref{eq:donor} is equivalent to the scaled equation \eqref{eq:scaled}, and to treat the consequences and a worked example.
